A Potts Model of Copper Grain Growth: Clock, Lattice and Temperature Artefacts

Suppose that a grain boundary moves towards its centre of curvature at a speed v = μκ, where κ is the curvature and μ, the reduced mobility, is the product of boundary mobility and boundary energy. Speed is length/time and curvature is 1/length, so μ has the dimension length²/time. That is also the dimension of a rate of change of area in a plane. If μ is the only material parameter, an isolated grain must therefore obey

dA/dt = −C μ,

where C is a pure number that may depend on the grain's shape but not on its size. Geometry removes the dependence on shape. Along the boundary κ ds = dθ, where s is arc length and θ the direction of the outward normal, and the normal turns once around a closed curve:

dA/dt = −∮ v ds = −μ ∮ dθ = −2πμ.

The obvious check of a grain-growth simulation is to let a round grain shrink and see whether its area falls linearly. The same calculation shows what this check misses. If the lattice makes the mobility depend on direction, v = a(θ)κ, then

dA/dt = −∮ a(θ) dθ,

which is again constant and independent of shape. Linear area loss is evidence for motion proportional to curvature, not for isotropy.

**The naive scheme**

Take a square lattice with one orientation label per cell, and let each pair of unlike neighbours cost an energy J. Each cell has z neighbours. Lengths are in cells, and one Monte Carlo step (MCS) is one attempted update per cell on average. The naive choice is z = 4, zero temperature, and alternating updates of the two chessboard sublattices.

For two grains, let n be the number of unlike neighbours of a cell. After a flip that number is z − n, so the energy changes by (z − 2n)J. The heat bath, which weights the two states by their Boltzmann factors, flips the cell with probability

p(n) = 1/{1 + exp[(z − 2n)J/k_BT]}.

As T → 0 this becomes 0 for n < z/2, 1/2 for n = z/2 and 1 for n > z/2. The ties at n = z/2 let a boundary wander at no cost in energy.

**The local law with four neighbours**

Use the diagonal coordinates p = x − y and s = x + y. The four neighbours of a cell sit at (p ± 1, s ± 1). Let the grain locally fill s ≤ w(p), with w changing by ±1 between adjacent p, and define Δ²w = w(p+1) + w(p−1) − 2w(p).

- At a peak, Δ²w = −2. The top cell has two unlike neighbours, so with probability 1/2 it leaves and w falls by 2. The mean change is −1.
- At a valley, Δ²w = +2. The empty cell above has two neighbours in the grain and joins it with probability 1/2. The mean change is +1.
- On a slope, Δ²w = 0. Each candidate cell has one unlike neighbour and stays.

All three cases are contained in

d⟨w⟩/dt = ½ Δ²⟨w⟩.

For a boundary that is smooth on the scale of a cell, Δ² becomes ∂²/∂p². True distances are P = p/√2 and W = w/√2. Then ∂w/∂t = √2 ∂W/∂t and ∂²w/∂p² = (1/√2) ∂²W/∂P², so

∂W/∂t = ¼ ∂²W/∂P².

Let φ be the angle between the normal and the diagonal. The normal speed is cosφ ∂W/∂t, and the signed curvature is cos³φ ∂²W/∂P². Their ratio is 1/(4cos²φ). With θ measured from a lattice axis, cosφ = (|cosθ| + |sinθ|)/√2, and hence

a₄(θ) = 1/[2(|cosθ| + |sinθ|)²].

This is 1/2 when the normal lies along an axis and 1/4 when it lies along a diagonal. In the first octant a₄ = 1/[4cos²(θ − π/4)], whose integral from 0 to π/4 is ¼[tan 0 − tan(−π/4)] = ¼. Eight octants give an area loss of 2 cells/MCS.

A count of corners gives the same number. Each convex corner of the outline contributes −1/2 to the mean area change and each concave corner +1/2; a cell with three unlike neighbours carries two convex corners and flips with probability 1. A closed outline has four more convex corners than concave ones, so the sum is −2. The count fails at a neck or slit one cell wide, where a cell with two opposite unlike neighbours can flip without being a corner, where two parts of the grain touch only at a corner (two squares joined this way give −3), and for the last single cell, whose four corners count −2 although only one cell is left to vanish.

In 128 replicas of a grain of radius 22 cells (1528 cells), followed until 40% of the mean area was left, the loss was 2.012 ± 0.020 cells/MCS; errors here and below are standard errors over replicas. The mean loss computed from the flip probabilities of sampled configurations was 2.00000. The naive area check is passed, with a mobility that varies by a factor of 2.

**The clock**

That result used a randomly chosen sublattice at each half-step. Alternating the sublattices changes the rate. Updating the even sites replaces each mean height by w + ½Δ²w, which is the average of its two neighbours. For a wave of wavenumber q with amplitudes e on even and o on odd sites, one full sweep gives

e′ = o cos q,  o′ = e′ cos q = o cos²q ≈ o(1 − q²).

Under random updates the decay rate is 1 − cos q ≈ q²/2 per MCS. Alternation therefore doubles the speed of long waves, and with it the area loss: the simulated value is 3.980 ± 0.043 cells/MCS, against 2 for the random clock.

The cure is to draw the sublattice at random, with replacement, and to count half an MCS for each draw. The mean change for a given configuration is then half of ½Δ²w per half-step, as it should be. Cells on one sublattice are not neighbours, so they can still be updated together.

**Frozen junctions**

The next failure appears with many grains. The heat bath now chooses among the orientations found in the neighbourhood; at zero temperature it takes the most frequent one and breaks ties at random. Consider a brick pattern, in which a vertical boundary ends on a straight horizontal one. With four neighbours, the corner cell beside the junction has two neighbours of its own grain and one in each of the others. It has more neighbours in its own grain than in any other single grain, and so has every other cell of the pattern. The structure is frozen although its junctions are far from 120°.

On a 200 × 200 lattice started with a different orientation in every cell, the mean grain area was 11.3 cells at 100 MCS and 11.4 at 300. Growth had practically stopped.

With eight neighbours the same corner cell has three neighbours of its own grain, three in the grain across the horizontal boundary and two in the third grain. The tie frees it. A test pattern of 12 bricks with 24 junctions had 48 mobile cells, two per junction, against none for z = 4. From the same kind of start at zero temperature, the mean area grew from 83.0 to 212.8 cells between 100 and 300 MCS.

**What eight neighbours do to the anisotropy**

A bond along a lattice vector d crosses a straight boundary |d·n̂| times per unit length, where n̂ is the unit normal. The boundary energies per length are therefore

γ₄ = J(|cosθ| + |sinθ|),
γ₈ = J[|cosθ| + |sinθ| + 2 max(|cosθ|, |sinθ|)].

Their ratios of maximum to minimum are 1.414 and 1.118, so the energy becomes much more isotropic. The mobility does not follow.

Describe the boundary by column heights h(x) that differ by at most one between adjacent columns. The top cell of a column has one like neighbour below it and, in each adjacent column, 2 plus the height difference to that column. That makes 5 + Δ²h like neighbours, and

n(top cell) = 3 − Δ²h.

The empty cell above has one grain neighbour below it and 1 plus the height difference on each side, so

n(cell above) = 3 + Δ²h.

A tie needs n = 4. For Δ²h = −1 the top cell leaves with probability 1/2, and for Δ²h = −2 with certainty. For Δ²h = +1 and +2 the cell above joins with the same probabilities. Hence

d⟨h⟩/dt = ½ Δ²⟨h⟩.

No change of scale is needed this time. The geometric step used before gives v = κ/(2cos²θ) for normals within 45° of the column direction, and by symmetry

a₈(θ) = 1/[2 max(cos²θ, sin²θ)].

This is the four-neighbour law turned by 45° and doubled. Its range is 1/2 to 1, again a factor of 2, and its integral is 8 × ½ tan(π/4) = 4 cells/MCS. The simulation gave 3.986 ± 0.028. Relative to the angular mean 4/2π = 0.637, the local mobility runs from 0.785 to 1.571: some boundary segments are 21% too slow and others 57% too fast.

**Why the grain still looks round**

A shrinking grain that keeps its shape has h = ℓ(t) f(ξ), with ξ = x/ℓ and ℓ dℓ/dt = −k. Inserting this into ∂h/∂t = ½ ∂²h/∂x² gives

f″ = −2k(f − ξf′).

Put g = f − ξf′. Then g′ = −ξf″ = 2kξg, and with f(0) = 1 and f′(0) = 0,

g = exp(kξ²),  f′ = −2k ∫₀^ξ exp(ks²) ds.

Symmetry requires f = ξ and f′ = −1 on the diagonal, at ξ = ξₑ. Together they give g = ξₑ + ξₑ, that is, exp(kξₑ²) = 2ξₑ. With u = √k ξₑ this reads √k = 2u exp(−u²). The second becomes 2√k ∫₀^u exp(s²) ds = 1, or

4u D(u) = 1,  D(u) = exp(−u²) ∫₀^u exp(s²) ds.

The solution is u = 0.552, k = 0.663 and ξₑ = 0.678. The radius along the diagonal, √2 ξₑ = 0.959, is only 4% shorter than the radius along the axis. A factor of 2 in mobility is hidden in a grain that looks round.

A sharper measure is the fourfold moment C₄ = Σr⁴cos4φ/Σr⁴, where r and φ are now polar coordinates about the centroid and the sum runs over the grain. The theory gives +0.0617 for eight neighbours and, because of the 45° turn, −0.0617 for four. The simulations gave +0.0623 ± 0.0027 and −0.0795 ± 0.0040. The signs agree, and so does the first magnitude. The second is too large by 0.018, more than four standard errors. A plausible cause is boundary roughness, which enters C₄ at second order in a grain this small, but this is a conjecture; runs at other radii would be needed to decide it.

**Temperature as a cure, and its price**

Temperature also frees the four-neighbour lattice. At k_BT = 0.5J, with candidates still taken from the neighbourhood, the mean grain area grew from 61.3 to 149.8 cells between 100 and 300 MCS. If a cell may instead take any orientation, temperature brings a new defect, because cells deep inside a grain can flip. For two orientations and z = 4 the exact Ising magnetization m gives the fraction of false cells,

(1 − m)/2,  m = [1 − sinh⁻⁴(J/k_BT)]^(1/8).

At k_BT = 0.8J this is 0.01019, and the simulation gave 0.01021. One cell in a hundred is then wrong, about 16 cells in an area the size of the test grain, and a program that counts clusters would report them as grains, somewhat fewer than 16 because some false cells are adjacent.

Restricting each cell to orientations present in its neighbourhood stops this, since a cell in a uniform region has no alternative. The price is the loss of detailed balance: a lone foreign cell can disappear into its surroundings but cannot be created there. The restricted rule should not be used to compute equilibrium properties.

With this rule and eight neighbours at k_BT = 1.6J, the isolated grain lost 2.507 ± 0.048 cells/MCS and had C₄ = 0.024 ± 0.007. The rate is more than a third below its zero-temperature value, while the shape is closer to a circle. Since the shape responds weakly to a(θ), this points to reduced anisotropy but does not prove that it has vanished. The loss rate in the second half of the run was 0.94 of that in the first half; no error was computed for this ratio, so a slight curvature of A(t) is not excluded.

The four-neighbour run at k_BT = 0.8J, also listed in the numerical output, is not used here. The periodic box is 52 cells wide and leaves only eight cells between the grain and its own image. A rough, warm boundary can bridge such a gap, and a grain joined to its image no longer shrinks like an isolated one. The eight-neighbour boundary costs more energy per length relative to k_BT (3/1.6 against 1/0.8 along an axis), but its warm run used the same box, and joined grains were not excluded. Its loss rate, its C₄ and the ratio of its two halves are therefore provisional. Warm grains need a wider box than cold ones. In any case the clock must be calibrated again at each simulation temperature.

**The resulting scheme**

For this purpose I would use eight neighbours, zero temperature, candidates from the neighbourhood, and four sublattices (one for each position in a 2 × 2 block) drawn at random, each draw counting a quarter of an MCS. It avoids the frozen bricks and the flicker, and the area rate of an isolated grain is known. It does not free every junction. Where one boundary along an axis meets two diagonal ones, at 135°, 135° and 90°, the tip cell of the 90° wedge has four neighbours of its own grain against three, the cell below it four against two and two, and every other boundary cell at least five of its own. No tie occurs, so a tiling of octagons and four-sided diamonds is frozen even with eight neighbours. The factor of 2 in local mobility remains, so the scheme suits averages over many boundary directions better than the motion of one particular boundary.

Such an average can be examined through the number of sides N of a grain. If the boundaries are isotropic and meet at 120°, each junction takes π/3 out of the total turning 2π. With mean mobility ā,

dA/dt = −ā(2π − Nπ/3) = (π/3) ā (N − 6).

For ā = 4/2π the slope is 4/6 = 0.667 cells/MCS per side. A fit to 850 grain records from one run gave 0.580, which is 13% lower; no error was computed for this slope. Neither assumption holds strictly on the lattice (junctions can lock at 135°, 135° and 90°), the grains are only some ten cells across, and N can change during the 10 MCS over which the speed was measured. These causes were not separated.

The mean area itself grew as time to the power 0.857 between 100 and 300 MCS, not 1. An offset, A = A₁ + ct, would lower the apparent exponent in this way, but two times from one run cannot test that form.

**Copper: scale and omissions**

To set the scale, take a plated copper film 500 nm thick at 295 K, cells of 10 nm and μ = 5000 nm²/h. The mobility is assumed, chosen to give changes within hours; plated copper can indeed coarsen at room temperature over hours to days. Equating area rates, one MCS lasts

4 × 100 nm²/(2π × 5000 nm²/h) = 0.0127 h = 46 s.

A grain of radius 220 nm disappears after R²/(2μ) = 48 400/10 000 = 4.84 h. This restates the assumed mobility and does not predict an annealing time.

The angular mean of γ₈ is 3.07J per cell length. Equating this to the energy of a boundary of 0.6 J/m² through the film, 0.6 J/m² × 10 nm × 500 nm, gives J = 2.4 × 10⁵ k_BT. On this scale the film is at zero temperature, and a simulation at k_BT = 1.6J does not represent a warm film. Real temperature enters through μ: with a rough activation energy of 0.9 eV, 10 K more multiplies it by 3.2 and shortens the lifetime to 1.5 h.

Real films break several assumptions; the material values below are rough.

- Coherent twin boundaries have about 1/25 of the energy of a general boundary. This ratio does not give their speed. Their energy rises steeply when the boundary tilts away from the twin plane, and the driving force on a curved boundary depends on γ + γ″, with derivatives taken with respect to the angle, not on γ alone. Such boundaries tend to stay flat and to move by steps, which v = μκ with a constant μ does not describe.
- The grain diameter is 0.88 of the film thickness, so the grain need not span the film. A sphere has two equal curvatures, dR/dt = −2μ/R, and half the lifetime, 2.4 h.
- Dislocations of density ρ = 3 × 10¹⁴ m⁻² store about ½ρGb² = 0.47 MPa, where G is the shear modulus and b the Burgers vector, against a curvature pressure γ/R of 2.7 MPa. A difference of that size between neighbouring grains changes the driving pressure by 17%, and the two become equal near R = 1.3 μm.
- The flanks of a surface groove slope at about γ/(2γₛ), where γₛ = 1.7 J/m² is the surface energy. If the boundary can tilt by about this angle at one free surface before it leaves the groove, it gains an opposing curvature of about γ/(2hγₛ) through the thickness h. The groove can then hold a boundary whose in-plane radius of curvature exceeds about 2hγₛ/γ = 2.8 μm. At 220 nm this is an 8% effect.

Drag by impurities from the plating bath is also left out and has not been sized. The full set of values is in the numerical output.

Values computed for the example and the checks

```
Grain radius 22 cells, area 1528 cells, 128 runs
z=4: energy max/min 1.4142
z=4: a min 0.250, mean 0.3183, max 0.500 cell^2/MCS
z=4: a/mean min 0.785, max 1.571
z=4: theory area loss 2.0000 cells/MCS
z=8: energy max/min 1.1180
z=8: a min 0.500, mean 0.6366, max 1.000 cell^2/MCS
z=8: a/mean min 0.785, max 1.571
z=8: theory area loss 4.0000 cells/MCS
z=4 T=0 J/kB: loss 2.012 +- 0.020 cells/MCS
  late/early rate 1.015; C4 -0.0795 +- 0.0040
  mean conditional loss 2.00000 cells/MCS
z=4 T=0.8 J/kB: loss 1.283 +- 0.055 cells/MCS
  late/early rate 0.908; C4 -0.0066 +- 0.0100
z=8 T=0 J/kB: loss 3.986 +- 0.028 cells/MCS
  late/early rate 1.019; C4 0.0623 +- 0.0027
  mean conditional loss 4.00000 cells/MCS
z=8 T=1.6 J/kB: loss 2.507 +- 0.048 cells/MCS
  late/early rate 0.937; C4 0.0239 +- 0.0068
Shape: u 0.55236, k 0.66297, xi_end 0.67838
Shape: diagonal/axis radius z=8 0.9594
Shape theory: C4 z=8 0.0617, z=4 -0.0617
Alternating z=4 loss 3.980 +- 0.043 cells/MCS
Flicker z=4 T=0.8: simulated 0.01021, exact 0.01019
Brick mobile sites: z=4 0, z=8 48
z=8 T=0: mean area at 100, 300 MCS 83.0, 212.8 cells; exponent 0.857
z=4 T=0: mean area at 100, 300 MCS 11.3, 11.4 cells; exponent 0.012
z=4 T=0.5: mean area at 100, 300 MCS 61.3, 149.8 cells; exponent 0.813
Side-number slope: measured 0.580, angular mean 0.667 cells/MCS
Side-number sample 850 grain records
Cu inputs: cell 10 nm, film 500 nm, mobility 5000 nm^2/h
Cu energies: boundary 0.6, surface 1.7, twin 0.024 J/m^2
Cu dislocations 3.0e+14 m^-2, shear 48 GPa, Burgers 0.256 nm
Cu temperature 295 K, activation 0.9 eV
One z=8 MCS 45.84 s; radius 220 nm; lifetime 4.84 h
Curvature pressure 2.727 MPa; stored energy 0.472 MPa
Groove stagnation radius 2833 nm
Grain diameter/film thickness 0.88
Random/twin boundary energy 25.0
Physical J/kBT 2.40e+05; hot z=8 run J/kBT 0.625
Mobility factor for +10 K 3.19
```
